\section*{Carrier heating by Auger recombination: leading estimate and first corrections}

\section{Cold carriers at fixed density}

Take a semiconductor with equal densities of electrons and holes, $n=p=10^{19}\ \mathrm{cm^{-3}}$, and a gap $E_g=1$ eV. Suppose first that the kinetic energies of the carriers are negligible beside the gap. In an Auger event an electron and a hole recombine, and a third carrier takes up the energy instead of a photon. One pair disappears, and the third carrier, which had almost no kinetic energy, now has $E_g$.

Let the number of events per volume and time be $R=Cn^3$, with $C=10^{-30}\ \mathrm{cm^6/s}$. Then
\begin{equation}
R=10^{-30}\times(10^{19})^3\ \mathrm{cm^{-3}\,s^{-1}}
 =10^{27}\ \mathrm{cm^{-3}\,s^{-1}} .
\end{equation}
Each event delivers $1\ \mathrm{eV}=1.602\times10^{-19}$ J to the carriers, so the heating power density is
\begin{equation}
P=E_gCn^3=1.602\times10^{-19}\times10^{27}\ \mathrm{W/cm^3}
 \approx 160\ \mathrm{MW/cm^3}.
\label{eq:power}
\end{equation}

The size of this number is easier to judge beside the energy available. The gap energy stored in the pairs is $E_gn=1.60\ \mathrm{J/cm^3}$, and the time scale of the loss is
\begin{equation}
\tau_A=\frac{n}{R}=\frac{1}{Cn^2}=10\ \mathrm{ns}.
\end{equation}
The power is large because a modest energy is released quickly. It persists only while new pairs are supplied.

Three assumptions need examination: the cubic rate, the energy $E_g$ per event when the carriers are warm, and the fixed density. The second will turn out to hold for warm carriers too. The decay of the density and the carrier temperature bring in small parameters, and with them the first corrections.

\section{The rate and its convention}

An event needs three carriers close together. If positions are uncorrelated, the chance that a given electron has another electron within a small volume $v$ is $nv$, and the chance that it has a hole there is $pv$. The density of electron-electron-hole triples is therefore proportional to $n\cdot nv\cdot pv\propto n^2p$. The same argument for two holes and one electron gives $np^2$. The volume, the counting factor for identical carriers and the transition probability are absorbed in two coefficients:
\begin{equation}
R=C_nn^2p+C_pnp^2=(C_nn+C_pp)\,np .
\label{eq:rate}
\end{equation}
For $n=p$ this becomes $R=(C_n+C_p)n^3$, so the coefficient in \eqref{eq:power} is $C=C_n+C_p$. Here $C$ is an input; it is not calculated from a band structure. The bands matter because momentum must be conserved as well as energy. With parabolic bands of masses $m_e$ and $m_h$, a direct gap and no phonon, an electron-electron-hole event needs a total initial kinetic energy of at least $E_gm_e/(m_e+m_h)$, half the gap for equal masses. Using a given $C$ for cold carriers therefore presumes that phonons or a less simple band structure remove this barrier.

The counting law was tested with random points in a periodic unit box and a capture radius of 0.05. Going from 1000 points of each kind to 2000 of each multiplied the number of electron-electron-hole triples by 8.01; doubling the electrons alone multiplied it by 3.98. The law predicts 8 and 4. The test concerns uncorrelated carriers. Coulomb correlation, screening and Pauli blocking can make $C$ itself depend on density.

A second case is $n$-type material with few holes, $p\ll n$. Equation \eqref{eq:rate} then gives
\begin{equation}
P=E_gC_nn^2p\left(1+\frac{C_p\,p}{C_n\,n}\right).
\end{equation}
The leading power is linear in the minority density, and the bracket contains the whole correction from the other process. A doping of $10^{19}\ \mathrm{cm^{-3}}$ does not by itself imply $160\ \mathrm{MW/cm^3}$: the holes must be present too.

\section{Why warm carriers still gain one gap per event}

Let $E_c$ and $E_v$ be the band edges, with $E_g=E_c-E_v$. Before an electron-electron-hole event the two electrons have energies $E_c+K_1$ and $E_c+K_2$, and the hole is an empty state at $E_v-K_h$, where $K_h\ge0$ is the hole's kinetic energy. Afterwards one electron fills that state and the other has energy $E_c+K'$. Energy conservation reads
\begin{equation}
E_c+K_1+E_c+K_2=(E_v-K_h)+E_c+K' .
\end{equation}
Subtracting $E_c$ and moving the valence term to the left gives
\begin{equation}
K'=E_g+K_1+K_2+K_h .
\end{equation}
The kinetic energy of all carriers was $K_1+K_2+K_h$ and is now $K'$. Its change is
\begin{equation}
K'-(K_1+K_2+K_h)=E_g .
\end{equation}
The surviving electron itself gains $K'-K_2=E_g+K_1+K_h$, which is more than $E_g$. The excess $K_1+K_h$ belonged to the vanished pair and is redistributed, not new heat. Exchanging the roles of electrons and holes gives the same result for the other process.

This balance neglects the change in interaction energy and any phonon taking part. For weak interaction the balance was checked in a small quantum model with three valence levels, eight conduction levels, three electrons and random two-body couplings of order $10^{-4}$ eV. Averaged over long times and 20 sets of couplings, 0.299 pairs were lost, and the kinetic energy gained per lost pair was 1.0000 eV, equal to the model's gap. Couplings this weak do not show how large the neglected interaction energy is in a real plasma; the gap narrowing of roughly 0.08 eV used in the last section gives its scale. If a phonon is emitted in the event, its energy goes directly to the lattice. With a rough phonon energy of 0.06 eV the carriers receive 6 percent less; if a phonon is absorbed, they receive 6 percent more.

\section{Density without resupply}

Let the initial density be $n_0$ and let no pairs be supplied. From here on $\tau_A=1/(Cn_0^2)$ and $P_0=E_gCn_0^3$. Since $dn/dt=-Cn^3$,
\begin{equation}
\frac{d}{dt}\,n^{-2}=-2n^{-3}\frac{dn}{dt}=2C .
\end{equation}
Integration from $n_0$ gives $n^{-2}=n_0^{-2}+2Ct$. With $s=t/\tau_A=Cn_0^2t$,
\begin{equation}
n=\frac{n_0}{\sqrt{1+2s}},\qquad
P=E_gCn^3=P_0(1+2s)^{-3/2}.
\label{eq:decay}
\end{equation}

\subsection{Early times}

For $s\ll1$ the binomial expansion gives
\begin{equation}
P=P_0\left(1-3s+O(s^2)\right).
\end{equation}
The factor 3 is the power of the density in the rate. The heat released up to time $t$ is the gap energy of the lost pairs,
\begin{align}
Q&=E_g(n_0-n)=E_gn_0\left[1-(1+2s)^{-1/2}\right]\nonumber\\
 &=E_gn_0\left(s-\tfrac32s^2+O(s^3)\right).
\end{align}
Dividing by $t=s\tau_A$ and using $E_gn_0/\tau_A=P_0$, the average power is
\begin{equation}
\frac{Q}{t}=P_0\left(1-\tfrac32s+O(s^2)\right).
\end{equation}
A numerical solution over $s=10^{-4}$ gave an average of $160.19\ \mathrm{MW/cm^3}$. The initial value is $160.22\ \mathrm{MW/cm^3}$, and the predicted relative drop of $1.5\times10^{-4}$ accounts for the difference.

The power has halved when $(1+2s)^{3/2}=2$, that is at
\begin{equation}
t=\tfrac12\left(2^{2/3}-1\right)\tau_A=2.94\ \mathrm{ns}.
\end{equation}
After one full $\tau_A$ the released heat is $1.602\,(1-1/\sqrt3)=0.677\ \mathrm{J/cm^3}$. Thus $160\ \mathrm{MW/cm^3}$ describes an unsupplied plasma for a small part of 10 ns.

\subsection{Late times}

For $s\gg1$, write $1+2s=2s\,[1+1/(2s)]$ in \eqref{eq:decay} and expand the bracket:
\begin{equation}
n=\frac{n_0}{\sqrt{2s}}\left(1-\frac{1}{4s}+\dots\right)
 =\frac{1}{\sqrt{2Ct}}\left(1-\frac{1}{4s}+\dots\right).
\end{equation}
The leading term no longer contains $n_0$: the plasma forgets its initial density, and the power falls as $t^{-3/2}$.

This limit fails when a slower loss takes over. For a rough defect lifetime of $\tau_d=1\ \mu\mathrm{s}$, the ratio of defect to Auger rates is $(n/\tau_d)/(Cn^3)=1/(\tau_dCn^2)$. It is $10^{-2}$ at $10^{19}\ \mathrm{cm^{-3}}$ and reaches one when $n$ has fallen tenfold. By \eqref{eq:decay} that happens at $s=(100-1)/2\approx50$, or about $0.5\ \mu\mathrm{s}$ if Auger loss alone is counted up to then. The late-time form is therefore only an approximation between roughly 10 ns and $0.5\ \mu\mathrm{s}$. With both losses counted, its leading term is about 8 percent above the true density at 50 to 100 ns, and further off towards either end.

\section{Carrier temperature}

\subsection{Heating before phonons act}

Assume that electrons and holes share a temperature $T$ and are nondegenerate. Each carrier then has mean kinetic energy $\tfrac32kT$, so the kinetic energy density is $u=3nkT$. Auger recombination alone gives $du/dt=E_gR$ and $dn/dt=-R$. The product rule yields
\begin{equation}
3nk\frac{dT}{dt}+3kT\frac{dn}{dt}=E_gR ,
\end{equation}
and inserting $dn/dt=-R$,
\begin{equation}
\frac{dT}{dt}=\frac{R}{n}\,\frac{E_g+3kT}{3k}.
\label{eq:heating}
\end{equation}
The term $3kT$ is not additional power. It appears because fewer carriers share the energy. At $T=300$ K, $3kT=0.0776$ eV, so
\begin{equation}
\frac{E_g+3kT}{3k}=300\ \mathrm K\times\frac{1.0776}{0.0776}
\approx4170\ \mathrm K .
\end{equation}
With $R/n=1/\tau_A=10^{-4}\ \mathrm{ps^{-1}}$ the initial heating rate is $0.417$ K/ps.

\subsection{Fast cooling as an expansion}

Phonon emission returns the carriers to the lattice temperature $T_L$ in a time $\tau_E$, taken roughly as 0.3 ps. Add $-3nk(T-T_L)/\tau_E$ to $du/dt$. Dividing by $3nk$ as before gives
\begin{equation}
\frac{dT}{dt}=\frac{x^2}{\tau_A}\left(\frac{E_g}{3k}+T\right)
-\frac{T-T_L}{\tau_E},\qquad x=\frac{n}{n_0},
\end{equation}
because $R/n=Cn^2=x^2/\tau_A$. The small parameter is $\epsilon=\tau_E/\tau_A=3\times10^{-5}$. Multiplying by $\tau_E$ and using $s=t/\tau_A$,
\begin{equation}
\epsilon\frac{dT}{ds}=\epsilon x^2\left(\frac{E_g}{3k}+T\right)-(T-T_L).
\label{eq:scaled}
\end{equation}
Insert $T=T_L+\epsilon T_1+\epsilon^2T_2+\dots$ with $T_L$ constant. At order $\epsilon$ the left side vanishes, and
\begin{equation}
T_1=x^2\Theta,\qquad \Theta=\frac{E_g+3kT_L}{3k}.
\end{equation}
At order $\epsilon^2$, $dT_1/ds=x^2T_1-T_2$. The density equation is $dx/ds=-x^3$, hence $dT_1/ds=2x(-x^3)\Theta=-2x^4\Theta$, and
\begin{equation}
T_2=x^4\Theta+2x^4\Theta=3x^4\Theta .
\end{equation}
The result, with its next term, is
\begin{equation}
T-T_L=\epsilon x^2\Theta\left(1+3\epsilon x^2+\dots\right).
\label{eq:excess}
\end{equation}
At $x=1$ the leading excess is $3\times10^{-5}\times4170\ \mathrm K=0.125$ K, and the next term changes it by a relative $9\times10^{-5}$. Numerical integration of the density and energy equations for 3 ps also gave 0.125 K.

The expansion does not satisfy an arbitrary initial temperature, because the derivative in \eqref{eq:scaled} carries the factor $\epsilon$. Over a few $\tau_E$ the density is nearly constant, and for $T(0)=T_L$ the leading excess is $T-T_L=\epsilon\Theta(1-e^{-t/\tau_E})$. After this short layer \eqref{eq:excess} applies.

A power of $160\ \mathrm{MW/cm^3}$ thus leaves the carriers very near the lattice temperature, because the energy relaxation time $\tau_E$ is far shorter than the Auger time $\tau_A$. After the initial layer, phonons remove about $E_g+3kT$ per event, 8 percent more than the $E_g$ that recombination supplies, because the thermal energy of the vanished pair must leave the carriers too. A single $\tau_E$ is a crude description of a carrier that starts with about 1 eV. At a rough net rate of $10^{13}$ emissions of 0.06 eV per second it loses 0.6 eV/ps and needs 1.67 ps to cool. Such carriers number about $1.7\times10^{-4}$ per pair, with mean energy near 0.5 eV during a uniform loss. They hold some 0.08 meV per pair, against $3k\times0.125\ \mathrm K\approx0.03$ meV in the temperature model. Expressed as a temperature, either excess is below 1 K, but part of it sits in a fast tail.

\subsection{First correction from degeneracy}

For a parabolic band with effective density of states $N\propto T^{3/2}$ and Fermi level $\eta kT$ above the band edge, set $z=e^{\eta}$. Expanding the Fermi function in $z$ gives
\begin{equation}
\frac nN=z-\frac{z^2}{2^{3/2}}+\dots,\qquad
\frac{u}{\tfrac32NkT}=z-\frac{z^2}{2^{5/2}}+\dots
\end{equation}
Here $u$ is the energy density of that band. Dividing, the mean energy in units of $\tfrac32kT$ is $1+z(2^{-3/2}-2^{-5/2})=1+2^{-5/2}n/N$ to first order. Averaged over the two bands, the energy per pair is
\begin{equation}
w=3kT(1+\delta),\qquad \delta\propto nT^{-3/2}.
\end{equation}

Without phonons $n(E_g+w)$ is constant. Its differential gives
\begin{equation}
dT=-\frac{dn}{n}\,
\frac{E_g+w+n\,\partial w/\partial n}{\partial w/\partial T}.
\end{equation}
The derivatives are $n\,\partial w/\partial n=3kT\delta$ and $\partial w/\partial T=3k(1-\delta/2)$. To first order the heating therefore exceeds \eqref{eq:heating} by the factor
\begin{equation}
1+\delta\left(\frac12+\frac{6kT}{E_g+3kT}\right).
\end{equation}
With rough silicon band masses of 1.1 and 1.0 electron masses, the full Fermi integrals give $1+\delta=1.065$ at $10^{19}\ \mathrm{cm^{-3}}$. The factor is then $1+0.065\times(0.5+0.144)\approx1.042$; the full calculation gives 1.043. At $10^{16}\ \mathrm{cm^{-3}}$ the calculated ratio was 1.0001, close to one as expected in the dilute limit; most of the remaining difference comes from the finite lost fraction of $10^{-4}$ used in the calculation. Degeneracy alters the temperature rise, while $P=E_gR$ stands for a given $R$.

\section{Impact ionisation}

Impact ionisation is the inverse event: a fast carrier creates a pair, and the total kinetic energy of the carriers falls by one gap. If a fraction $q$ of Auger carriers does this once, the net heating is $(1-q)E_gR$.

To size $q$, take a rough ionisation rate $W(y/\mathrm{eV})^4$ at energy $y$ above threshold, with $W=10^{11}\ \mathrm{s^{-1}}$, and the phonon loss rate $L=0.6$ eV/ps. During cooling $dt=dy/L$, so for small $q$ and a generous starting excess of 0.5 eV,
\begin{equation}
q\approx\int_0^{0.5\,\mathrm{eV}}\frac{W}{L}
\left(\frac{y}{\mathrm{eV}}\right)^4dy
=\frac{10^{11}\times0.5^5}{5\times6\times10^{11}}
\approx10^{-3}.
\end{equation}
Ionisation by the thermal carriers is weaker still: relative to recombination it is $\exp[-E_g/(kT)-\eta_e-\eta_h]\approx10^{-16}$, with the calculated $\eta_e=-0.94$ and $\eta_h=-0.78$. A strong applied field could accelerate carriers and invalidate both estimates.

\section{Strongly injected silicon}

The parameters resemble silicon under strong injection at 300 K. At $n=p=10^{18}\ \mathrm{cm^{-3}}$ and fixed $C$, the power is a thousand times smaller, $0.16\ \mathrm{MW/cm^3}$. The largest uncertainty at the stated density is $C$, which real carriers do not keep constant; a rough lower value of $3\times10^{-31}\ \mathrm{cm^6/s}$ gives $48\ \mathrm{MW/cm^3}$. A rough silicon gap of 1.1 eV, with $C$ restored, gives $176\ \mathrm{MW/cm^3}$, and a rough narrowing of 0.08 eV by the carriers brings this to $163\ \mathrm{MW/cm^3}$. Radiative recombination, with a rough coefficient of $10^{-14}\ \mathrm{cm^3/s}$, is $10^{-3}$ of the Auger rate. The estimate is therefore good to a factor of a few, not to three digits.

For a uniformly filled layer of thickness $d=220$ nm, the areal power is $Pd=3.5\ \mathrm{kW/cm^2}$. If current enters through the face of the layer and every injected pair is lost by Auger recombination, holding the density requires
\begin{equation}
J=eRd=3.5\ \mathrm{kA/cm^2}.
\end{equation}
The two numerical values agree because the gap is 1 eV. In a real layer this thin, recombination at the two faces can matter as much: it equals the Auger loss at a surface recombination velocity of $d/(2\tau_A)\approx10^3$ cm/s, and the current needed is then doubled.

The lattice responds on another scale. With a rough heat capacity of $1.7\ \mathrm{J/(cm^3\,K)}$, the gap energy of a single filling of pairs warms it by $1.60/1.7\approx0.94$ K; the thermal energy of the pairs adds about 0.07 K. Sustained power, counting $P$ alone and with no heat leaving, warms it by 94 K per microsecond. A pulse that fills the layer only once is thermally mild; continuous operation at this density depends on heat removal.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Carrier density n = p: 1.0e+19 cm^-3
Auger coefficient: 1.0e-30 cm^6/s
Gap: 1.00 eV; temperature: 300 K
Recombination rate: 1.000e+27 cm^-3 s^-1
Gap energy: 1.6022e-19 J
Heating power density: 1.6022e+08 W/cm^3
Heating power density: 160.2 MW/cm^3
Power from stored-energy loss: 160.19 MW/cm^3
Triples, both densities doubled: factor 8.01
Triples, electrons doubled: factor 3.98
Quantum model, mean pairs lost: 0.299
Quantum model, kinetic gain per lost pair: 1.0000 eV
Auger lifetime: 10.00 ns
Stored gap energy: 1.602 J/cm^3
Time to half power: 2.94 ns
Heat released in one lifetime: 0.677 J/cm^3
Layer thickness: 220 nm
Areal heating power: 3.52 kW/cm^2
Sustaining current: 3.52 kA/cm^2
3kT: 0.0776 eV
Initial heating, no phonons: 0.417 K/ps
Dilute Fermi-Dirac / formula: 1.0001
Dense Fermi-Dirac / formula: 1.0428
Energy relaxation time (rough): 0.3 ps
Carrier temperature excess, formula: 0.125 K
Carrier temperature excess, numerical: 0.125 K
Lattice heat capacity (rough): 1.7 J/(cm^3 K)
Lattice heating, sustained: 94 K/us
Lattice rise, all pairs lost once: 0.94 K
Lower Auger coefficient (rough): 3.0e-31 cm^6/s
Power with it: 48 MW/cm^3
Silicon gap (rough): 1.10 eV
Power with that gap: 176 MW/cm^3
Gap narrowing (rough): 0.08 eV
Power with narrowed gap: 163 MW/cm^3
Phonon energy (rough): 0.06 eV
Phonon share of gap: 6 percent
Band masses e, h (rough): 1.1, 1.0 electron masses
Fermi levels from band edges e, h: -0.94, -0.78 kT
Kinetic energy per pair / 3kT: 1.0653
Radiative coefficient (rough): 1e-14 cm^3/s
Radiative / Auger rate: 1.0e-03
Defect lifetime (rough): 1 us
Defect / Auger rate: 1.0e-02
Net phonon emission rate (rough): 1e+13 s^-1
Fast-carrier cooling time: 1.67 ps
Cooling time / Auger lifetime: 1.7e-04
Ionisation rate 1 eV above threshold (rough): 1e+11 s^-1
Starting excess above threshold: 0.5 eV
Impact ionisation chance per fast carrier: 1.0e-03
Thermal inverse / Auger rate: 8.9e-17
\end{verbatim}
